# Weak-field Hall factor of warped heavy holes from Fermi-contour curvature

**Q.** A Hall measurement on a hole channel can be turned into a density through $R_H=1/pe$. Why should warping of the heavy-hole band spoil that? The magnetic force does not know about the shape of a Fermi contour.

**A.** The force turns each hole along the contour, and how fast the velocity changes direction depends on the contour's curvature. The current therefore does depend on the shape. Define the Hall factor as $r=peR_H$; the question is whether $r=1$.

I take one two-dimensional band with two degenerate spin states, a closed contour with fourfold symmetry, and low temperature. In the algebra $e=\hbar=m_e=1$. The charge is $+1$, $E(\mathbf k)$ is the hole energy, rising outward, and $\mathbf v=\nabla_{\mathbf k}E$. The electric field is $\mathbf F$, and $B$ points along $+z$.

**Q.** Then start from the Boltzmann equation, and say what you assume about scattering.

**A.** I assume a relaxation time $\tau(\mathbf k)$, which may vary along the contour but shares its fourfold symmetry:

$$(\mathbf F+\mathbf v\times\mathbf B)\cdot\nabla_{\mathbf k}f=-\frac{f-f_0}{\tau}.$$

This drops the gain term, the holes scattered into $\mathbf k$. That is justified for elastic scattering whose rate $W(\mathbf k,\mathbf k')$ is unchanged by $\mathbf k'\to-\mathbf k'$. The deviation from equilibrium is odd in $\mathbf k'$, so its contributions to the gain cancel in pairs.

Write $f=f_0+(-f_0')\,\mathbf F\cdot\boldsymbol\Phi(\mathbf k)$, with $f_0'=df_0/dE$. To first order in $\mathbf F$:

- The electric term is $\mathbf F\cdot\nabla f_0=f_0'\,\mathbf F\cdot\mathbf v$.
- The magnetic force does nothing to $f_0$, because $(\mathbf v\times\mathbf B)\cdot\mathbf v=0$. For the same reason it leaves the factor $f_0'(E)$ alone and acts on $\boldsymbol\Phi$ only.

Dividing by $-f_0'$, and noting that $\mathbf F$ is arbitrary,

$$-\mathbf v+(\mathbf v\times\mathbf B)\cdot\nabla_{\mathbf k}\boldsymbol\Phi=-\boldsymbol\Phi/\tau .$$

Let $\hat{\mathbf n}$ be the outward normal and $\hat{\mathbf t}=(-n_y,n_x)$ the anticlockwise tangent. The velocity is $v\hat{\mathbf n}$, so $\mathbf v\times\mathbf B=Bv(n_y,-n_x)=-Bv\,\hat{\mathbf t}$: holes run clockwise. With arc length $s$ measured anticlockwise, $l=v\tau$ and $\mathbf l=l\hat{\mathbf n}$,

$$\boldsymbol\Phi-B\,l\,\frac{d\boldsymbol\Phi}{ds}=\mathbf l. \qquad (1)$$

**Q.** Where does the curvature come in?

**A.** Through the Hall conductivity. The current is

$$\mathbf j=2\int\frac{d^2k}{(2\pi)^2}\,\mathbf v\,(-f_0')\,\mathbf F\cdot\boldsymbol\Phi .$$

Use $d^2k=ds\,dE/v$, and at low temperature $-f_0'=\delta(E-E_F)$. Then

$$\sigma_{ij}=\frac1{2\pi^2}\oint n_i\Phi_j\,ds .$$

For weak fields, iterate equation (1) once: $\boldsymbol\Phi=\mathbf l+B\,l\,d\mathbf l/ds+O(B^2)$. A quarter turn exchanges $n_x^2$ and $n_y^2$, so each contributes half of $n_x^2+n_y^2=1$:

$$\sigma_{xx}=\frac1{2\pi^2}\oint l\,n_x^2\,ds=\frac1{4\pi^2}\oint l\,ds .$$

The zero-field part of $\sigma_{xy}$ contains $n_xn_y$, which changes sign under a quarter turn and integrates to zero. The first-order part is

$$\sigma_{xy}=\frac{B}{2\pi^2}\oint l\,n_x\frac{dl_y}{ds}\,ds=\frac{B}{2\pi^2}\oint l_x\,dl_y .$$

Since $\oint d(l_xl_y)=0$, the last integral equals $\tfrac12\oint(l_x\,dl_y-l_y\,dl_x)$. If $\theta$ is the direction of the normal, $\mathbf l=l(\cos\theta,\sin\theta)$, and the terms in $dl$ cancel. What remains is

$$A_l=\frac12\oint l^2\,d\theta=\frac12\oint\kappa\,l^2\,ds,$$

because the curvature $\kappa=d\theta/ds$ is the rate at which the normal turns. It counts as negative on a concave stretch.

**Q.** That is a conductivity. The experiment measures a voltage.

**A.** Set $j_y=0$. With $\sigma_{yx}=-\sigma_{xy}$, this gives $F_y=(\sigma_{xy}/\sigma_{xx})F_x$, while $j_x=\sigma_{xx}F_x$ to first order in $B$. Hence $R_H=F_y/(Bj_x)=\sigma_{xy}/(B\sigma_{xx}^2)$. If the contour encloses the area $A_k$, two spins give $p=2A_k/(2\pi)^2=A_k/2\pi^2$. Therefore

$$r=\frac{A_k}{2\pi^2}\,\frac{A_l}{2\pi^2}\,\frac{16\pi^4}{(\oint l\,ds)^2}=\frac{4A_kA_l}{(\oint l\,ds)^2}. \qquad (2)$$

For a circle of radius $k_0$ with constant $l$, $A_k=\pi k_0^2$, $A_l=\pi l^2$ and $\oint l\,ds=2\pi k_0l$, so $r=1$. A constant factor in $l$ cancels: the amount of scattering does not matter here, but its distribution along the contour does.

**Q.** I see a ratio of integrals, and nothing that makes it smaller than one.

**A.** Take constant $l$ first. The normal of a simple closed curve turns by $2\pi$ in all, so $A_l=\pi l^2$. With $L$ the perimeter,

$$r=\frac{4\pi A_k}{L^2}.$$

To bound this, describe the contour by $z=k_x+ik_y=\sum_m c_me^{imu}$ with $u=2\pi s/L$. Because $|dz/du|=L/2\pi$ everywhere, averaging its square over $u$ gives $\sum_m m^2|c_m|^2=L^2/4\pi^2$. The area is $A_k=\tfrac12\int_0^{2\pi}\mathrm{Im}(z^*\,dz/du)\,du=\pi\sum_m m|c_m|^2$. Subtracting,

$$L^2-4\pi A_k=4\pi^2\sum_m(m^2-m)|c_m|^2\ge0 .$$

No integer $m$ makes $m^2-m$ negative, and it vanishes for $m=0$ and $m=1$ alone, which describe a displaced circle. So with constant free path any non-circular contour has $r<1$. Warping lengthens the perimeter for a given number of holes.

**Q.** Constant free path is a convenient choice. Does warping lower $r$ whatever the scattering?

**A.** No. To see what decides it, describe a convex contour by its support function $h(\theta)$, the distance from the origin to the tangent line whose normal points along $\theta$. Then $\mathbf k=h\hat{\mathbf n}+h'\hat{\mathbf t}$, where a prime means $d/d\theta$. Since $\hat{\mathbf n}'=\hat{\mathbf t}$ and $\hat{\mathbf t}'=-\hat{\mathbf n}$,

$$\frac{d\mathbf k}{d\theta}=h'\hat{\mathbf n}+h\hat{\mathbf t}+h''\hat{\mathbf t}-h'\hat{\mathbf n}=(h+h'')\hat{\mathbf t}.$$

Thus $ds=(h+h'')\,d\theta$, and $h+h''$ is the radius of curvature. Choose the lowest fourfold harmonic for both shape and free path:

$$h=k_0(1+\varepsilon\cos4\theta),\qquad l=l_0(1+\lambda\cos4\theta).$$

Two derivatives of $\cos4\theta$ bring a factor $-16$, so $h+h''=k_0(1-15\varepsilon\cos4\theta)$. The contour stays convex for $|\varepsilon|<1/15$. Using $\int_0^{2\pi}\cos^24\theta\,d\theta=\pi$, the three integrals are

$$A_k=\tfrac12\int h(h+h'')\,d\theta=\pi k_0^2\left(1-\tfrac{15}{2}\varepsilon^2\right),$$

$$A_l=\pi l_0^2\left(1+\tfrac12\lambda^2\right),\qquad \oint l\,ds=2\pi k_0l_0\left(1-\tfrac{15}{2}\varepsilon\lambda\right).$$

Equation (2) becomes

$$r=\frac{(1-\frac{15}{2}\varepsilon^2)(1+\frac12\lambda^2)}{(1-\frac{15}{2}\varepsilon\lambda)^2}. \qquad (3)$$

To second order, $r-1=\tfrac12(\lambda^2+30\varepsilon\lambda-15\varepsilon^2)$. Dividing the bracket by $\varepsilon^2$, this is negative when $\lambda/\varepsilon$ lies between the roots of $x^2+30x-15=0$, which are $x=-15\pm\sqrt{240}$:

$$-30.5<\lambda/\varepsilon<0.49 .$$

**Q.** What does the sign of $\lambda/\varepsilon$ mean physically?

**A.** For $\varepsilon>0$ the contour bulges where $\cos4\theta=1$, and the radius of curvature is smallest there: these are the corners. Negative $\varepsilon$ moves them to $\cos4\theta=-1$. In both cases $\lambda/\varepsilon<0$ means that the free path is shorter at the corners.

The longitudinal conductivity weights $l$ by arc length, while the Hall conductivity weights $l^2$ by turning angle. A corner has little arc and much turning. Equation (2) divides the Hall integral by the square of the longitudinal one, so the powers of $l$ balance and the weights decide. Shortening a nearly uniform free path at the corners therefore lowers the numerator by a larger fraction than the denominator, and $r$ falls. A strong variation of $l$ raises $r$ by itself, through the $\lambda^2$ in equation (3), which is why the window also has a lower end. If the free path is sufficiently longer at the corners, $r$ exceeds one.

**Q.** Which of these does a warped hole band choose?

**A.** The band fixes $v$, but $l=v\tau$ also needs the scattering. Take constant $\tau$. This follows in the Born approximation for short-range scatterers if the change of the hole's spin composition along the contour is ignored: every state then has the same rate, set by the density of states at $E_F$.

As the simplest warped band take

$$E=\frac{k^2}{2m}+wk^4\cos4\phi,$$

where $\phi$ is the direction of $\mathbf k$. On the contour put $k=k_0+\delta k$. Constant energy requires $k_0\,\delta k/m+wk_0^4\cos4\phi=0$ to first order in $w$, so $\delta k/k_0=-mwk_0^2\cos4\phi$. To this order $\phi$ and $\theta$ may be exchanged in the small term, and $h$ equals $k$. Hence $\varepsilon=-mwk_0^2$.

The angular part of the velocity enters its magnitude quadratically, so to first order

$$v=\frac km+4wk^3\cos4\phi=\frac{k_0}{m}\left[1+(\varepsilon-4\varepsilon)\cos4\theta\right].$$

Thus $\lambda=-3\varepsilon$: the corners are slow. Inserting this into the second-order result,

$$r-1=\tfrac12(9-90-15)\varepsilon^2=-48\varepsilon^2 .$$

Shape alone, with $\lambda=0$, would give $-7.5\varepsilon^2$. Most of the deficit comes from slow holes sitting at the corners. Since $\varepsilon\propto k_0^2\propto p$, the deficit grows as $p^2$ while warping is weak.

**Q.** A weak quartic term is still a toy. Show me a heavy-hole channel.

**A.** Consider a symmetric (001) well with hard walls and round parameters in the regime of GaAs: Luttinger parameters $\gamma_1=7$, $\gamma_2=2$, $\gamma_3=3$, width 15 nm, $p=2\times10^{11}$ cm$^{-2}$ and mobility $\mu=5\times10^4$ cm$^2$/Vs. These are rough typical values. The subbands come from the four-band Luttinger Hamiltonian for holes,

$$H=\tfrac12\Big[(\gamma_1+\tfrac52\gamma_2)k^2-2\gamma_2\sum_ik_i^2J_i^2-2\gamma_3\sum_{i<j}k_ik_j(J_iJ_j+J_jJ_i)\Big],$$

with $J_i$ the spin-3/2 matrices, $k^2$ the full three-dimensional square and $k_z=-i\,d/dz$. It is diagonalised in 16 sine functions across the well; using 24 leaves $r$ unchanged at the digits quoted here.

The Fermi energy lies 0.0028 eV above the subband edge. The contour looks almost round: $k$ is 0.108 nm$^{-1}$ along [100] and 0.117 nm$^{-1}$ along [110]. Its curvature is far less uniform. Multiplied by the radius of the circle of equal area, it is 0.55 along [100] and 1.73 along [110]. For constant $\tau$ the free paths are 428 nm and 298 nm, so the corners are again slow.

The harmonics in the normal angle are $\varepsilon=-0.0373$ and $\lambda=0.175$. Their ratio is $-4.7$, not $-3$, because this band is not a parabola with a weak quartic term, but it lies well inside the window. Equation (3) gives

$$r\approx\frac{(1-0.0104)(1+0.0154)}{(1+0.0490)^2}=0.913 .$$

The full contour in equation (2) gives $r=0.907$; the difference comes from higher harmonics. With constant free path on the same contour $r=0.989$.

**Q.** How do I know that warping did this, and not the changing mass of the subband?

**A.** The in-plane part of $H$ contains

$$-\tfrac12\left[\gamma_2(k_x^2-k_y^2)(J_x^2-J_y^2)+2\gamma_3k_xk_y(J_xJ_y+J_yJ_x)\right].$$

With equal coefficients it would be invariant under rotations about $z$. Replacing both by their mean, 2.5, in this term alone removes the warping and leaves the coupling between subbands, and hence a non-parabolic band. At the same density and constant $\tau$ the result is then $r=1.000$. Equation (2) says why: on a circle with constant $l$, the dependence of $v$ on energy drops out.

**Q.** And can you really get $r>1$ from the same contour?

**A.** Yes. Keep the contour and impose $l=l_0(1+3\varepsilon\cos4\theta)$, longer at the corners. The second-order estimate is $r-1=\tfrac12(9+90-15)\varepsilon^2=42\varepsilon^2=0.058$, and the full contour gives $r=1.061$. This pattern is imposed, not derived from a scatterer. It shows that $r<1$ is a joint property of band and scattering.

**Q.** What does $r=0.907$ do to a measured density?

**A.** In ordinary units $R_H=r/pe$. For the example $1/pe=3121$ m$^2$/C, so $R_H=0.907\times3121=2831$ m$^2$/C, or $2.83\times10^7$ cm$^2$/C. Setting $r=1$ would give $p/r=2.20\times10^{11}$ cm$^{-2}$, which is 10% above the true density. The Hall mobility $\sigma_{xx}R_H=r\mu$ would be about $4.5\times10^4$ cm$^2$/Vs, 9% below the drift mobility.

**Q.** Does the $p^2$ law let me correct a whole density sweep?

**A.** Not up to this density. From $1\times10^9$ to $2\times10^9$ cm$^{-2}$ the deficit $1-r$ grows by a factor 4.03, as the law requires. At higher density it grows faster, with well and constant $\tau$ held fixed:

| $p$ (cm$^{-2}$) | $r$, constant $\tau$ | $r$, constant $l$ |
|---|---|---|
| $5\times10^{10}$ | 0.998 | 1.000 |
| $1\times10^{11}$ | 0.991 | 0.999 |
| $2\times10^{11}$ | 0.907 | 0.989 |
| $3\times10^{11}$ | 0.42 | 0.93 |

Between the second and third rows the density doubles and the deficit rises about tenfold. The last row belongs to a severely warped contour and shows how sensitive the model becomes; I would not use its value to correct data.

**Q.** Why not avoid the issue by measuring at a larger magnetic field?

**A.** Classically that works. For large $B$, write equation (1) as $d\boldsymbol\Phi/ds=\boldsymbol\Phi/(Bl)-\hat{\mathbf n}/B$. Integrating around the contour, with $\oint\hat{\mathbf n}\,ds=0$, gives $\oint\boldsymbol\Phi\,ds/l=0$. This excludes a constant part that survives as $B\to\infty$, so $\boldsymbol\Phi$ is of order $1/B$ and $d\boldsymbol\Phi/ds=-\hat{\mathbf n}/B$ to leading order.

From the definition of the tangent, $\hat{\mathbf n}\,ds=(dk_y,-dk_x)$. Hence $\Phi_y=k_x/B$ and $\Phi_x=-k_y/B$, up to constants that drop out of the conductivity. Then

$$\sigma_{xy}=\frac1{2\pi^2B}\oint k_x\,dk_y=\frac{A_k}{2\pi^2B}=\frac pB,$$

while $\sigma_{xx}\propto\oint k_y\,dk_y=0$ at this order. At general field $R_H=\sigma_{xy}/[B(\sigma_{xx}^2+\sigma_{xy}^2)]$, which tends to $1/p$, so $r\to1$. Every hole now completes many orbits between collisions, and the details of the contour average out.

In the example, 0.02 T gives $\mu B=5\times0.02=0.1$ and $r=0.914$, close to the weak-field 0.907. A moderate field is enough to remove most of the error: with constant $\tau$, equation (1) gives $r\approx0.99$ at 0.2 T and 0.997 at 0.4 T, where $\mu B=2$.

The field should not be much larger, because equation (1) leaves out Landau quantisation. The Landau spacing $\hbar\omega_c$ is $1.0\times10^{-5}$ eV at 0.02 T and proportional to $B$. Thermal smearing multiplies the quantum oscillations by $X/\sinh X$, with $X=2\pi^2k_BT/\hbar\omega_c$. At 1.5 K, where $k_BT=1.3\times10^{-4}$ eV, this factor is about $10^{-4}$ at 0.4 T, but about 0.4 at 2 T, where $\mu B=10$. Quantisation would then matter.

**Q.** So should I expect 0.907 in a real GaAs well?

**A.** No; it is the value of this model. The largest sized omission is the finite barrier. For a rough barrier of 0.15 eV the heavy-hole wave function penetrates about 0.87 nm on each side. Widening the hard-wall well by that amount, at fixed density, lowers $r$ to 0.76, a change larger than the original deficit. The estimate is crude: light holes, with their smaller mass along $z$, penetrate nearly twice as far, which it leaves out. Solving the same Hamiltonian with a step barrier of 0.15 eV, and the same Luttinger parameters inside the barrier, gives $r\approx0.56$. It does show that even the first decimal of $r$ depends on the confinement.

The other changes, each made alone from 0.907 with constant $\tau$, are smaller. Less rounded Luttinger parameters, 6.98, 2.06 and 2.93, give 0.94. The electrostatic potential of the holes' own charge, with equal doping on both sides of the well, gives 0.90. A split-off band at 0.34 eV gives 0.88, and the leading thermal correction at 1.5 K, taken at fixed chemical potential so that the density shifts slightly, gives 0.904, with most of the change due to that shift. GaAs has no inversion centre, so its spin states do split; an assumed density difference of $\pm5\%$ about their mean leaves $r$ at 0.907. The broadening $\hbar/\tau=1.1\times10^{-4}$ eV is about 4% of the Fermi energy, and the next subband begins 0.006 eV above the Fermi level, so one sharp band is a fair description at this temperature.

Scattering remains the open assumption. For short-range scatterers spread evenly across the hard-wall well, keeping the overlap of the four-component states makes the rate vary by about 5% along the contour and gives about 0.92 in place of 0.907, if coherence between the two degenerate states is ignored. Charged impurities favour small deflections, so the gain term need not vanish and $\mathbf l$ need not be parallel to $\mathbf v$. I have not computed that case. The three imposed patterns on one contour give 0.91, 0.99 and 1.06; they are examples and set no bounds. A Hall factor taken from the band alone is thus no safe correction: it needs the contour and the free path along it. The numerical output below lists most of the values behind these estimates.

## Table of computed values

```
Inputs (rough, GaAs-type hole well)
Luttinger parameters: 7.0 2.0 3.0
Well width: 15.0 nm
Hole density: 2.00e+11 cm^-2
Mobility: 5.00e+04 cm^2/Vs
Temperature: 1.5 K
Magnetic field: 0.020 T
Analytic contours
Window of lam/eps for r<1: -30.492 to 0.492
k^4 warping, deficit / (48 eps^2): 1.0002
Fermi contour of the example
Fermi energy above subband edge: 0.00282 eV
Radius of circle of equal area: 0.1121 nm^-1
Cyclotron mass: 0.2255 electron masses
k along [100]: 0.10813 nm^-1
Free path along [100], constant tau: 427.8 nm
Curvature times circle radius, [100]: 0.5462
k along [110]: 0.11662 nm^-1
Free path along [110], constant tau: 298.0 nm
Curvature times circle radius, [110]: 1.7314
Smallest curvature times circle radius: 0.5462
eps: -0.03726
lam, constant tau: 0.17538
Hall factor
r, constant tau: 0.90720
r, constant free path: 0.98933
r, two-harmonic formula, constant tau: 0.9131
r, free path longer at corners (lam = 3 eps): 1.0607
r, warping removed, constant tau: 1.000000
r, strong field (mobility*field = 100): 0.999999
Hall coefficient, constant tau: 2831.2 m^2/C
Same Hall coefficient: 2.8312e+07 cm^2/C
Density inferred with r = 1: 2.2046e+11 cm^-2
p = 5.0e+10 cm^-2: r(constant tau) = 0.99845, r(constant path) = 0.99977
p = 1.0e+11 cm^-2: r(constant tau) = 0.99087, r(constant path) = 0.99877
p = 3.0e+11 cm^-2: r(constant tau) = 0.41913, r(constant path) = 0.92798
Deficit ratio, p = 2e9 to 1e9 cm^-2: 4.0257
Size of neglected effects (constant tau)
r with 24 instead of 16 sine functions: 0.90716
Same at the highest density: 0.41865
r with split-off band at 0.34 eV: 0.88402
Penetration per side, 0.15 eV barrier: 0.873 nm
r with well widened by penetration: 0.75832
r with thermal correction: 0.90421
r with spin densities +/-5%: 0.90703
Mobility times field: 0.100
r at that field: 0.91359
Relaxation time: 6.241 ps
Broadening hbar/tau: 1.055e-04 eV
Thermal energy: 1.293e-04 eV
Landau spacing: 1.027e-05 eV
Next subband minimum above Fermi energy: 0.00608 eV
```
